# Debugging a numerical check: Junction potential and peak lateral field in a dual-material gate transistor

```python
"""Dual-material double-gate transistor: potential and field where the metals meet.

Result under test: with phi'' = (phi - phi_long_j)/lam^2 in two long segments,
  phi(junction) = (phi_long_1 + phi_long_2)/2,
  peak |field|  = |phi_long_2 - phi_long_1|/(2 lam), a local maximum.
phi: potential from the neutral p-type film (V); lam: decay length (nm);
phi_long_j: value of segment j if it were infinitely long (V).
Lengths are in nm, densities in cm^-3, fields in V/nm (1 V/nm = 10 MV/cm).
Material parameters are rough typical values for silicon and SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

film, oxide, length = 6.0, 1.5, 30.0
half = film / 2
eps_si, eps_ox = 11.7, 3.9
work_1, work_2 = 4.8, 4.4
affinity, gap = 4.05, 1.12
acceptors, donors, intrinsic_300 = 1e17, 1e20, 1e10
gate_bias, drain_bias = 0.2, 0.5
mobility, v_sat = 300.0, 1e7            # cm2/Vs, cm/s
mass_long = 0.92                        # longitudinal mass / electron mass
mix_width = 2.0                         # width of mixed-metal region, nm
k_ev = const.k / const.e
# (charge density)/(vacuum permittivity) in V/nm^2 for 1 cm^-3
charge = const.e * 1e6 / const.epsilon_0 * 1e-18
lam = np.sqrt(eps_si * half * oxide / eps_ox)


def bias_point(gate, temp):
    """Thermal voltage, electron prefactor, gate drives, long values, ends."""
    vt = k_ev * temp
    ni = intrinsic_300 * (temp / 300)**1.5 * np.exp(
        -gap / (2 * k_ev) * (1 / temp - 1 / 300))
    film_work = affinity + gap / 2 + vt * np.log(acceptors / ni)
    drives = gate - (np.array([work_1, work_2]) - film_work)
    longs = drives - charge * acceptors * half * oxide / eps_ox
    prefactor = ni**2 / acceptors
    source = vt * np.log(donors / prefactor)
    return vt, prefactor, drives, longs, (source, source + drain_bias)


def line_solve(long_cell, lam_cell, ends, h, mobile=None, vt=None):
    """Finite differences; optional electron term mobile*exp(phi/vt)."""
    w = 1 / np.asarray(lam_cell)**2
    s = w * long_cell
    k_node, s_node = (w[:-1] + w[1:]) / 2, (s[:-1] + s[1:]) / 2
    n = len(k_node)
    band = np.zeros((3, n))
    band[0, 1:] = band[2, :-1] = 1 / h**2
    band[1] = -2 / h**2 - k_node
    rhs = -s_node.copy()
    rhs[0] -= ends[0] / h**2
    rhs[-1] -= ends[1] / h**2
    phi = solve_banded((1, 1), band, rhs)
    if mobile is not None:
        for _ in range(300):
            electron = mobile * np.exp(phi / vt)
            jac = band.copy()
            jac[1] -= electron / vt
            new = solve_banded((1, 1), jac, rhs + electron * (1 - phi / vt))
            change = np.max(np.abs(new - phi))
            phi = new
            if change < 1e-10:
                break
        assert change < 1e-10
    return np.concatenate(([ends[0]], phi, [ends[1]]))


def side_slopes(phi, j, h):
    right = (-3 * phi[j] + 4 * phi[j + 1] - phi[j + 2]) / (2 * h)
    left = (3 * phi[j] - 4 * phi[j - 1] + phi[j - 2]) / (2 * h)
    return left, right


def finite_junction(longs, ends, seg):
    """Closed form for two equal segments of length seg."""
    a = seg / lam
    top = sum(longs) / np.tanh(a)
    top += (ends[0] - longs[0] + ends[1] - longs[1]) / np.sinh(a)
    return top * np.tanh(a) / 2


vt, prefactor, drives, longs, ends = bias_point(gate_bias, 300.0)
step = longs[1] - longs[0]
mean = longs.mean()
peak = step / (2 * lam)

# --- one-length model on a line, from the differential equation ---
h = 0.05
J = round(length / h)
two_metals = np.repeat(longs, J)
same_lam = np.full(2 * J, lam)
phi = line_solve(two_metals, same_lam, ends, h)
left, right = side_slopes(phi, J, h)
finite = finite_junction(longs, ends, length)
decay = np.exp(-length / lam)
lead_shift = (ends[0] - longs[0] + ends[1] - longs[1]) * decay
assert abs(phi[J] - mean) < 1e-3
assert abs(phi[J] - finite) < 2e-5
assert abs((phi[J] - mean) / lead_shift - 1) < 0.02
assert abs(left / right - 1) < 1e-3          # slope is continuous
assert abs((left + right) / 2 / peak - 1) < 3e-3
cell_slope = np.diff(phi) / h
window = round(10 / h)
best = np.argmax(cell_slope[J - window:J + window]) + J - window
assert best in (J - 1, J)                    # local peak sits at junction
drain_field = (ends[1] - longs[1]) / lam
drain_numeric = side_slopes(phi, 2 * J - 2, h)[1]
drain_at_point = drain_field * np.exp(-2 * h / lam)
assert abs(drain_numeric / drain_at_point - 1) < 2e-3
assert drain_field > peak
off = round(lam / h)
off_slope = (phi[J + off + 1] - phi[J + off - 1]) / (2 * h)
assert abs(off_slope / (peak * np.exp(-off * h / lam)) - 1) < 0.01

# --- short segments: the local peak disappears ---
short = 5.0
js = round(short / h)
phi_short = line_solve(np.repeat(longs, js), np.full(2 * js, lam), ends, h)
assert abs(phi_short[js] - finite_junction(longs, ends, short)) < 5e-5
assert phi_short[js] > longs[1]
short_slope = np.diff(phi_short) / h
assert short_slope[js + 1] > short_slope[js] > short_slope[js - 1]

# --- unequal decay lengths: thicker oxide under metal 2, same long values ---
lam_2 = lam * np.sqrt(2)
phi_uneq = line_solve(two_metals, np.repeat([lam, lam_2], J), ends, h)
weighted = (lam_2 * longs[0] + lam * longs[1]) / (lam + lam_2)
uneq_field = step / (lam + lam_2)
assert abs(phi_uneq[J] - weighted) < 2e-3
assert abs(phi_uneq[J] - mean) > 0.02
assert abs(np.mean(side_slopes(phi_uneq, J, h)) / uneq_field - 1) < 0.01

# --- metals mixed over a finite width ---
x_cell = (np.arange(2 * J) + 0.5) * h - length
ramp = mean + step * np.clip(x_cell / mix_width, -0.5, 0.5)
phi_mix = line_solve(ramp, same_lam, ends, h)
mix_peak = step / mix_width * (1 - np.exp(-mix_width / (2 * lam)))
assert abs(np.mean(side_slopes(phi_mix, J, h)) / mix_peak - 1) < 5e-3


# --- two-dimensional Poisson equation, film and oxide resolved ---
def step_fields(ratio):
    """Slope/step at surface, film mean, centre; ratio = eps_si/eps_ox."""
    def transfer(k):
        return 1 / (np.cosh(k * oxide)
                    + ratio * np.sinh(k * oxide) * np.tanh(k * half))
    shapes = (lambda k: 1.0,
              lambda k: np.tanh(k * half) / (k * half),
              lambda k: 1 / np.cosh(k * half))
    cut = 10 / np.sqrt(ratio * half * oxide)
    out = []
    for shape in shapes:
        total = sum(quad(lambda k: transfer(k) * shape(k), lo, hi,
                         limit=300)[0]
                    for lo, hi in ((0, cut), (cut, cut + 40 / oxide)))
        out.append(total / np.pi)
    return np.array(out)


g = 0.1
rows_si, rows = round(half / g), round((half + oxide) / g)
jx = round(length / g)
nx = 2 * jx - 1
row = np.arange(rows)
side = np.where(row < rows_si, eps_si, eps_ox)
side[0] = eps_si / 2
side[rows_si] = (eps_si + eps_ox) / 2
up = np.where(row < rows_si, eps_si, eps_ox)
down = np.concatenate(([0.0], up[:-1]))
vertical = diags([up[:-1], -(up + down), up[:-1]], [-1, 0, 1])
lateral = diags([np.ones(nx - 1), -2 * np.ones(nx), np.ones(nx - 1)],
                [-1, 0, 1])
matrix = kron(lateral, diags(side)) + kron(identity(nx), vertical)
fill = np.where(row < rows_si, 1.0, 0.0)
fill[0] = fill[rows_si] = 0.5
gate_line = np.where(np.arange(nx) < jx - 1, drives[0], drives[1])
gate_line[jx - 1] = drives.mean()
source_2d = np.tile(charge * acceptors * g**2 * fill, (nx, 1))
source_2d[:, -1] -= up[-1] * gate_line
into_oxide = np.clip((row - rows_si) / (rows - rows_si), 0, 1)
for col, end, drive in ((0, ends[0], drives[0]), (-1, ends[1], drives[1])):
    source_2d[col] -= side * (end + (drive - end) * into_oxide)
phi_2d = spsolve(matrix.tocsc(), source_2d.ravel()).reshape(nx, rows)
jc = jx - 1
surface_phi = phi_2d[jc, rows_si]
slope_rows = (phi_2d[jc + 1] - phi_2d[jc - 1]) / (2 * g)
slope_film = slope_rows[:rows_si + 1]
film_mean = (slope_film.sum() - (slope_film[0] + slope_film[-1]) / 2) / rows_si
grid_fields = np.array([slope_film[-1], film_mean, slope_film[0]])
wave_fields = step * step_fields(eps_si / eps_ox)
assert abs(surface_phi - mean) < 3e-3
assert np.all(np.abs(grid_fields / wave_fields - 1) < 0.015)
lam_2d = brentq(lambda s: np.tan(half / s) * np.tan(oxide / s)
                - eps_ox / eps_si, 2.2, 20)
probe = phi_2d[:, rows_si] - longs[0]
i1, i2 = round(8 / g) - 1, round(12 / g) - 1
lam_grid = (i2 - i1) * g / np.log(probe[i1] / probe[i2])
assert abs(lam_grid / lam_2d - 1) < 0.02
# the one-length field is recovered when the oxide permittivity is small
big = 1e4
limit_ratio = step_fields(big)[0] * 2 * np.sqrt(big * half * oxide)
assert abs(limit_ratio - 1) < 0.05
assert abs(limit_ratio - 1) < abs(wave_fields[0] / peak - 1)


# --- mobile electrons with constant-mobility drift and diffusion ---
def with_electrons(gate, temp):
    vt_, pre, _, longs_, ends_ = bias_point(gate, temp)
    cells = np.repeat(longs_, J)
    pot = line_solve(cells, same_lam, ends_, h)
    low = np.exp(-drain_bias / vt_)
    log_occ = None
    for _ in range(400):
        weight = np.exp(-pot / vt_)
        pieces = (weight[:-1] + weight[1:]) * h / 2
        tail = np.concatenate((np.cumsum(pieces[::-1])[::-1], [0.0]))
        fresh = np.log(low + (1 - low) * tail / tail[0])
        log_occ = fresh if log_occ is None else (log_occ + fresh) / 2
        term = charge * pre / eps_si * np.exp(log_occ[1:-1])
        new = line_solve(cells, same_lam, ends_, h, term, vt_)
        change = np.max(np.abs(new - pot))
        pot = new
        if change < 1e-8:
            break
    assert change < 1e-6
    density = pre * np.exp(pot / vt_ + log_occ)
    flux = mobility * vt_ * pre * (1 - low) / (tail[0] * 1e-7)
    return (pot[J], np.mean(side_slopes(pot, J, h)), density,
            flux / v_sat, longs_.mean())


cold = with_electrons(gate_bias, 300.0)
hot = with_electrons(gate_bias, 400.0)
high_gate = 0.8
on = with_electrons(high_gate, 300.0)
for case in (cold, hot):
    assert abs(case[0] - case[4]) < 2e-3
    assert abs(case[1] / peak - 1) < 0.01
assert abs(on[0] - on[4]) > 10 * abs(cold[0] - cold[4])
middle_1 = cold[2][J // 2]
confinement = (const.hbar * np.pi / (film * 1e-9))**2 / (
    2 * mass_long * const.m_e) / const.e
oxide_field = step / 2 / oxide
assert step < gap

print(f"film, oxide thickness: {film:.1f}, {oxide:.1f} nm")
print(f"length of each segment: {length:.0f} nm")
print(f"relative permittivity Si, SiO2: {eps_si}, {eps_ox}")
print(f"work functions 1, 2: {work_1}, {work_2} eV")
print(f"affinity, gap of Si: {affinity}, {gap} eV")
print(f"film acceptors: {acceptors:.0e} cm^-3")
print(f"source/drain donors: {donors:.0e} cm^-3")
print(f"intrinsic density at 300 K: {intrinsic_300:.0e} cm^-3")
print(f"gate, drain bias: {gate_bias}, {drain_bias} V")
print(f"gate drives V_G-V_FB 1, 2: {drives[0]:.4f}, {drives[1]:.4f} V")
print(f"depletion term: {1e3 * (drives[0] - longs[0]):.2f} mV")
print(f"decay length: {lam:.3f} nm")
print(f"segment length / decay length: {length / lam:.2f}")
print(f"long-segment values 1, 2: {longs[0]:.4f}, {longs[1]:.4f} V")
print(f"source, drain end potential: {ends[0]:.4f}, {ends[1]:.4f} V")
print(f"junction potential, mean rule: {mean:.4f} V")
print(f"junction potential, line solution: {phi[J]:.4f} V")
print(f"end shift, leading formula: {1e3 * lead_shift:.3f} mV")
print(f"end shift, line solution: {1e3 * (phi[J] - mean):.3f} mV")
print(f"peak field, formula: {10 * peak:.4f} MV/cm")
print(f"peak field, line solution: {5 * (left + right):.4f} MV/cm")
print(f"field one decay length away: {10 * peak / np.e:.4f} MV/cm")
print(f"drain-end field, one-length: {10 * drain_field:.3f} MV/cm")
print(f"short segments: {short:.0f} nm each")
print(f"  junction potential: {phi_short[js]:.4f} V (no local peak)")
print(f"unequal decay lengths: {lam:.3f}, {lam_2:.3f} nm")
print(f"  junction potential: {phi_uneq[J]:.4f} V")
print(f"  weighted-mean formula: {weighted:.4f} V")
print(f"  junction field formula: {10 * uneq_field:.4f} MV/cm")
print(f"mixed metals over {mix_width:.0f} nm: {10 * mix_peak:.4f} MV/cm")
print(f"2D junction surface potential: {surface_phi:.4f} V")
print(f"2D longest decay length: {lam_2d:.3f} nm")
for name, a, b in zip(("surface", "film mean", "centre"),
                      grid_fields, wave_fields):
    print(f"2D field {name}: grid {10*a:.4f}, integral {10*b:.4f} MV/cm")
print(f"2D surface / one-length field: {wave_fields[0] / peak:.3f}")
print(f"same ratio at eps_si/eps_ox = {big:.0e}: {limit_ratio:.3f}")
for name, case in (("300 K", cold), ("400 K", hot),
                   (f"300 K, gate {high_gate} V", on)):
    print(f"with electrons, {name}:")
    print(f"  potential minus mean rule: {1e3*(case[0]-case[4]):.3f} mV")
    print(f"  junction field: {10 * case[1]:.4f} MV/cm")
print(f"electrons mid segment 1, 300 K: {middle_1:.2e} cm^-3")
print(f"electrons at junction, 300 K: {cold[2][J]:.2e} cm^-3")
print(f"density if velocity saturates: {cold[3]:.2e} cm^-3")
print(f"mobility, v_sat: {mobility:.0f} cm2/Vs, {v_sat:.0e} cm/s")
print(f"mobility*field/v_sat: {mobility * peak * 1e7 / v_sat:.1f}")
print(f"confinement energy (mass {mass_long}): {1e3*confinement:.1f} meV")
print(f"oxide field beside junction: {10 * oxide_field:.2f} MV/cm")
print(f"junction step vs gap: {step:.2f} eV vs {gap:.2f} eV")
print(f"barrier floor to drain: {ends[1] - longs[0]:.3f} eV")
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 205, in <module>
    assert abs(lam_grid / lam_2d - 1) < 0.02
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's measurement of the two-dimensional decay length, not in the physics. It fitted one falling exponential to the potential 8 and 12 nm from the source, but the tail of the metal junction also reaches those points as a growing exponential and flattens the apparent decay. The program now uses three equally spaced points, 8, 12 and 16 nm from the source, and the identity p(x−d) + p(x+d) = 2 cosh(d/λ) p(x), which holds for any mixture of the two exponentials. The tested quantity, its independent formula and the 2 % tolerance are unchanged, and the measured decay length is now printed too.

Diff:

```diff
@@ -200,7 +200,11 @@
 lam_2d = brentq(lambda s: np.tan(half / s) * np.tan(oxide / s)
                 - eps_ox / eps_si, 2.2, 20)
+# Between source and junction the excess potential is a falling plus a rising
+# exponential; p(x-d) + p(x+d) = 2 cosh(d/lam) p(x) holds for any mixture.
 probe = phi_2d[:, rows_si] - longs[0]
-i1, i2 = round(8 / g) - 1, round(12 / g) - 1
-lam_grid = (i2 - i1) * g / np.log(probe[i1] / probe[i2])
+spacing = 4.0
+before, centre, after = (probe[round(d / g) - 1]
+                         for d in (12 - spacing, 12, 12 + spacing))
+lam_grid = spacing / np.arccosh((before + after) / (2 * centre))
 assert abs(lam_grid / lam_2d - 1) < 0.02
 # the one-length field is recovered when the oxide permittivity is small
@@ -282,5 +286,6 @@
 print(f"mixed metals over {mix_width:.0f} nm: {10 * mix_peak:.4f} MV/cm")
 print(f"2D junction surface potential: {surface_phi:.4f} V")
-print(f"2D longest decay length: {lam_2d:.3f} nm")
+print(f"2D decay length, tangent equation: {lam_2d:.3f} nm")
+print(f"2D decay length, grid: {lam_grid:.3f} nm")
 for name, a, b in zip(("surface", "film mean", "centre"),
                       grid_fields, wave_fields):
@@ -301,4 +306,4 @@
 print(f"oxide field beside junction: {10 * oxide_field:.2f} MV/cm")
 print(f"junction step vs gap: {step:.2f} eV vs {gap:.2f} eV")
-print(f"barrier floor to drain: {ends[1] - longs[0]:.3f} eV")
+print(f"segment 1 value to drain end: {ends[1] - longs[0]:.3f} eV")
 print("all tests passed")
```

The mended program passes:

```
film, oxide thickness: 6.0, 1.5 nm
length of each segment: 30 nm
relative permittivity Si, SiO2: 11.7, 3.9
work functions 1, 2: 4.8, 4.4 eV
affinity, gap of Si: 4.05, 1.12 eV
film acceptors: 1e+17 cm^-3
source/drain donors: 1e+20 cm^-3
intrinsic density at 300 K: 1e+10 cm^-3
gate, drain bias: 0.2, 0.5 V
gate drives V_G-V_FB 1, 2: 0.4267, 0.8267 V
depletion term: 2.09 mV
decay length: 3.674 nm
segment length / decay length: 8.16
long-segment values 1, 2: 0.4246, 0.8246 V
source, drain end potential: 1.0119, 1.5119 V
junction potential, mean rule: 0.6246 V
junction potential, line solution: 0.6250 V
end shift, leading formula: 0.363 mV
end shift, line solution: 0.363 mV
peak field, formula: 0.5443 MV/cm
peak field, line solution: 0.5444 MV/cm
field one decay length away: 0.2002 MV/cm
drain-end field, one-length: 1.871 MV/cm
short segments: 5 nm each
  junction potential: 0.9313 V (no local peak)
unequal decay lengths: 3.674, 5.196 nm
  junction potential: 0.5922 V
  weighted-mean formula: 0.5903 V
  junction field formula: 0.4509 MV/cm
mixed metals over 2 nm: 0.4765 MV/cm
2D junction surface potential: 0.6254 V
2D decay length, tangent equation: 4.151 nm
2D decay length, grid: 4.150 nm
2D field surface: grid 0.5947, integral 0.5945 MV/cm
2D field film mean: grid 0.4133, integral 0.4131 MV/cm
2D field centre: grid 0.3485, integral 0.3483 MV/cm
2D surface / one-length field: 1.092
same ratio at eps_si/eps_ox = 1e+04: 1.007
with electrons, 300 K:
  potential minus mean rule: 0.361 mV
  junction field: 0.5444 MV/cm
with electrons, 400 K:
  potential minus mean rule: 0.357 mV
  junction field: 0.5444 MV/cm
with electrons, 300 K, gate 0.8 V:
  potential minus mean rule: -30.148 mV
  junction field: 0.5035 MV/cm
electrons mid segment 1, 300 K: 1.50e+10 cm^-3
electrons at junction, 300 K: 1.03e+09 cm^-3
density if velocity saturates: 1.40e+10 cm^-3
mobility, v_sat: 300 cm2/Vs, 1e+07 cm/s
mobility*field/v_sat: 16.3
confinement energy (mass 0.92): 11.4 meV
oxide field beside junction: 1.33 MV/cm
junction step vs gap: 0.40 eV vs 1.12 eV
segment 1 value to drain end: 1.087 eV
all tests passed
```
